# Ethylene on Si(100): asymmetric approach, dimer buckling and the forbidden [2+2] path: a program that tests the result

```python
"""
Result under test: ethylene on a silicon dimer, four orbitals, four electrons.
With the carbon levels at the mean silicon energy and no a-d or b-c coupling,
a flat dimer has a frontier-level crossing on the way to the product and
a buckled dimer has none. A carbon shift can close the buckled gap too.
For the parameters below, the down atom attracts the ethylene pi pair.

Orbitals: a = down silicon, b = up silicon, c and d = the two carbons.
delta: site energies +delta on a and -delta on b (buckling)
bs, bc: pi couplings a-b and c-d;  t1, t2: new-bond couplings a-c and b-d
kappa: overlap of a new bond divided by its coupling (1/eV)
q1, q2: extents of the two new bonds, from 0 to 1. Energies in eV.
The path schedule and all parameters are round model choices.
"""
import heapq
from itertools import combinations
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import eigh
from scipy.optimize import brentq

BS, BC, DELTA, TMAX, KAPPA = 0.5, 3.0, 0.5, 3.0, 0.1
U_SI, U_C = 1.0, 4.0
MISALIGN, CROSS_RATIO, TEMPERATURE = 0.5, 0.1, 300.0
rng = np.random.default_rng(7)


def matrices(delta, bs, bc, t1, t2, e_c=0.0, kappa=KAPPA, cross=0.0):
    """Hamiltonian and overlap; cross is the a-d and b-c coupling."""
    delta, bs, bc, t1, t2, cross = np.broadcast_arrays(
        delta, bs, bc, t1, t2, cross)
    H = np.zeros(delta.shape + (4, 4))
    S = np.zeros_like(H) + np.eye(4)
    H[..., 0, 0], H[..., 1, 1] = delta, -delta
    H[..., 2, 2] = H[..., 3, 3] = e_c
    for i, j, v in ((0, 1, bs), (2, 3, bc), (0, 2, t1), (1, 3, t2),
                    (0, 3, cross), (1, 2, cross)):
        H[..., i, j] = H[..., j, i] = -v
    for i, j, v in ((0, 2, t1), (1, 3, t2)):
        S[..., i, j] = S[..., j, i] = kappa * v
    return H, S


def orthogonalized(H, S):
    """Symmetric orthogonalization of the one-electron Hamiltonian."""
    w, V = np.linalg.eigh(S)
    X = (V / np.sqrt(w)[..., None, :]) @ np.swapaxes(V, -1, -2)
    return X @ H @ X


def levels(*args, **kw):
    return np.linalg.eigvalsh(orthogonalized(*matrices(*args, **kw)))


def total(*args, **kw):
    return 2 * levels(*args, **kw)[..., :2].sum(axis=-1)


def path_args(q1, q2, delta0):
    f = 1 - q1 * q2
    return delta0 * f, BS * f, BC * f, TMAX * q1, TMAX * q2


# ---- symmetric approach to a flat dimer: mirror labels and crossing
r = 1 / np.sqrt(2)
T = np.array([[r, 0, r, 0], [r, 0, -r, 0], [0, r, 0, r], [0, r, 0, -r]])
MIRROR = np.eye(4)[[1, 0, 3, 2]]


def mirror_levels(h):
    g = T.T @ h @ T
    assert np.abs(g[:2, 2:]).max() < 1e-12
    return np.linalg.eigvalsh(g[:2, :2]), np.linalg.eigvalsh(g[2:, 2:])


def frontier_difference(t, e_c, kappa):
    s, a = mirror_levels(orthogonalized(
        *matrices(0.0, BS, BC, t, t, e_c=e_c, kappa=kappa)))
    return s[1] - a[0]


for shift, kap in ((0.0, 0.0), (0.0, KAPPA), (1.0, 0.0)):
    found = brentq(frontier_difference, 0.01, 3.0, args=(shift, kap))
    expected = np.sqrt(BS * BC * (1 - shift**2 / (BS + BC)**2))
    assert abs(found - expected) < 1e-9
t_cross = brentq(frontier_difference, 0.01, 3.0, args=(0.0, KAPPA))


def occupied_parity(q):
    h = orthogonalized(*matrices(*path_args(q, q, 0.0)))
    v = np.linalg.eigh(h)[1][:, :2]
    return np.trace(v.T @ MIRROR @ v)


assert abs(occupied_parity(0.1) - 2) < 1e-9      # both filled levels S
assert abs(occupied_parity(0.6)) < 1e-9          # one S and one A
for t in (0.3, 0.7, 1.1):
    trace_energy = 2 * (-(BS + BC) + 2 * KAPPA * t**2) / (1 - (KAPPA*t)**2)
    assert abs(total(0.0, BS, BC, t, t) - trace_energy) < 1e-10

# ---- any approach: closed energy, determinant, signs of the levels
for _ in range(200):
    s_, c_, x, y = rng.uniform(0.1, 3.0, 4)
    closed = -2 * np.sqrt(s_**2 + c_**2 + x**2 + y**2
                          + 2 * abs(s_ * c_ - x * y))
    assert abs(total(0.0, s_, c_, x, y, kappa=0.0) - closed) < 1e-9
    lev = levels(0.0, s_, c_, x, s_ * c_ / x, kappa=0.01)
    assert abs(lev[1]) < 1e-9 and abs(lev[2]) < 1e-9
    lev = levels(rng.uniform(0.1, 1.0), s_, c_, x, y)
    assert lev[1] < 0 < lev[2]
D, p, c, x, y = sp.symbols("D p c x y", real=True)
M = sp.Matrix([[D, -p, -x, 0], [-p, -D, 0, -y],
               [-x, 0, 0, -c], [0, -y, -c, 0]])
assert sp.expand(M.det() - (p*c - x*y)**2 - D**2 * c**2) == 0

# ---- first-order gap at the former crossing
for t1 in (0.8, 2.0):
    t2 = BS * BC / t1
    small_d, small_c = 1e-4, 4e-5
    ua2, vb2 = t2**2 / (t2**2 + BS**2), t1**2 / (t1**2 + BS**2)
    predicted = abs(small_d * (ua2 + vb2) + small_c * (vb2 - ua2))
    lev = levels(small_d, BS, BC, t1, t2, e_c=small_c, kappa=0.0)
    assert abs((lev[2] - lev[1]) / predicted - 1) < 1e-2


# ---- entrance of the reaction: second-order energy with overlap
def entrance(delta, C):
    """Second-order energy for the coupling pattern C (rows a,b; cols c,d)."""
    hd = np.array([[delta, -BS], [-BS, -delta]])
    he = np.array([[0.0, -BC], [-BC, 0.0]])
    ed, vd = np.linalg.eigh(hd)
    ee, ve = np.linalg.eigh(he)
    V = -vd.T @ C @ ve
    O = -KAPPA * V
    repel = 2 * (-2 * V[0, 0] * O[0, 0] + (ed[0] + ee[0]) * O[0, 0]**2)
    back = -2 * (V[0, 1] - ed[0] * O[0, 1])**2 / (ee[1] - ed[0])
    donate = -2 * (V[1, 0] - ee[0] * O[1, 0])**2 / (ed[1] - ee[0])
    e2 = repel + back + donate
    eps = 0.01
    H = np.block([[hd, -eps * C], [-eps * C.T, he]])
    S = np.block([[np.eye(2), KAPPA * eps * C],
                  [KAPPA * eps * C.T, np.eye(2)]])
    direct = 2 * eigh(H, S, eigvals_only=True)[:2].sum()
    direct = (direct - 2 * (ed[0] + ee[0])) / eps**2
    assert abs(direct - e2) < 1e-3
    return e2, V, vd


SYM = np.eye(2) * r
ONE_DOWN, ONE_UP = np.diag([1.0, 0.0]), np.diag([0.0, 1.0])
BRIDGE_DOWN = np.array([[r, r], [0, 0]])
BRIDGE_UP = np.array([[0, 0], [r, r]])
sym_flat, V_sym, _ = entrance(0.0, SYM)
assert abs(V_sym[0, 1]) < 1e-12 and abs(V_sym[1, 0]) < 1e-12
sym_buck = entrance(DELTA, SYM)[0]
one_flat = entrance(0.0, ONE_DOWN)[0]
one_down, _, dimer_vec = entrance(DELTA, ONE_DOWN)
one_up = entrance(DELTA, ONE_UP)[0]
bridge_flat = entrance(0.0, BRIDGE_DOWN)[0]
bridge_down = entrance(DELTA, BRIDGE_DOWN)[0]
bridge_up = entrance(DELTA, BRIDGE_UP)[0]
Es = np.hypot(DELTA, BS)
Sigma = Es + BC
assert abs(one_up - one_down
           - 2 * DELTA * KAPPA * (2 - KAPPA * Sigma) / Sigma) < 1e-10
for value, sign in ((bridge_down, 1), (bridge_up, -1)):
    w_emp = (1 + sign * DELTA / Es) / 2
    formula = 2 * ((1 - w_emp) * KAPPA * (2 - KAPPA * Sigma)
                   - w_emp * (1 - KAPPA * BC)**2 / Sigma)
    assert abs(value - formula) < 1e-10
assert bridge_down < 0 < bridge_up and bridge_down < bridge_flat
assert sym_flat > 0 and one_down < 0
transfer = 2 * (dimer_vec[1, 0]**2 - dimer_vec[0, 0]**2)
assert abs(transfer - 2 * DELTA / Es) < 1e-12


# ---- barriers over the square of bond extents allowed by the cap TMAX
# The best passes lie on the edge of this square, so the cap sets their height.
def lowest_barrier(E):
    """Smallest possible highest point from (0,0) to (1,1), minus the start."""
    E = E.tolist()
    n = len(E)
    seen = [[False] * n for _ in range(n)]
    seen[0][0] = True
    heap, top = [(E[0][0], 0, 0)], E[0][0]
    while heap:
        e, i, j = heapq.heappop(heap)
        top = max(top, e)
        if i == n - 1 and j == n - 1:
            return top - E[0][0]
        for k, m in ((i+1, j), (i-1, j), (i, j+1), (i, j-1)):
            if 0 <= k < n and 0 <= m < n and not seen[k][m]:
                seen[k][m] = True
                heapq.heappush(heap, (E[k][m], k, m))
    raise RuntimeError("end point not reached")


def grid_args(n, delta0):
    q = np.linspace(0, 1, n + 1)
    q1, q2 = np.meshgrid(q, q, indexing="ij")
    return path_args(q1, q2, delta0)


def barriers(E):
    return np.diag(E).max() - E[0, 0], lowest_barrier(E)


result, mesh_shift = {}, {}
for name, d0 in (("flat", 0.0), ("buckled", DELTA)):
    coarse = barriers(total(*grid_args(150, d0)))
    surface = total(*grid_args(300, d0))
    result[name] = barriers(surface)
    mesh_shift[name] = max(abs(np.subtract(result[name], coarse)))
    # tolerance: the flat surface has a cusp ridge between mesh points
    assert mesh_shift[name] < 0.06
one_bond_down = surface[-1, 0] - surface[0, 0]
one_bond_up = surface[0, -1] - surface[0, 0]
reaction_energy = surface[-1, -1] - surface[0, 0]
assert one_bond_down < one_bond_up
assert result["buckled"][1] < 0.5 * result["buckled"][0]
assert result["buckled"][1] < result["flat"][1] < result["flat"][0]

# ---- gaps along the route that closes the down-atom bond first
u = np.linspace(0, 1, 2001)
r1 = np.concatenate([u, np.ones_like(u)])
r2 = np.concatenate([np.zeros_like(u), u])


def route_gap(delta0, e_c=0.0, ratio=0.0):
    args = path_args(r1, r2, delta0)
    lev = levels(*args, e_c=e_c, cross=ratio * (args[3] + args[4]) / 2)
    return (lev[:, 2] - lev[:, 1]).min()


q_sym = brentq(lambda q: TMAX*q - np.sqrt(BS*BC) * (1 - q*q), 0, 1)
q_close = brentq(lambda q: TMAX**2 * q - BS*BC * (1 - q)**2, 0, 1)
lev = levels(*path_args(1.0, q_close, 0.0))
assert lev[2] - lev[1] < 1e-9
gap_buckled = route_gap(DELTA)
assert gap_buckled > 0.1

# ---- on-site repulsion by full configuration interaction
# Each site energy is lowered by half its repulsion; the best barriers
# depend on this shift.
pairs = list(combinations(range(4), 2))
lift = np.zeros((6, 6, 4, 4))
occ = np.zeros((6, 4))
for I, (i, j) in enumerate(pairs):
    occ[I, [i, j]] = 1
    for J, (k, m) in enumerate(pairs):
        lift[I, J, i, k] += (j == m)
        lift[I, J, j, m] += (i == k)
        lift[I, J, i, m] -= (j == k)
        lift[I, J, j, k] -= (i == m)


def ci_energy(args, u_si, u_c):
    h = orthogonalized(*matrices(*args))
    h2 = np.einsum("IJpq,...pq->...IJ", lift, h)
    one = np.eye(6)
    big = (np.einsum("...ij,kl->...ikjl", h2, one)
           + np.einsum("ij,...kl->...ikjl", one, h2))
    big = big.reshape(h.shape[:-2] + (36, 36))
    U = np.array([u_si, u_si, u_c, u_c])
    rep = np.einsum("p,Ip,Jp->IJ", U, occ - 0.5, occ - 0.5).ravel()
    return np.linalg.eigvalsh(big + np.diag(rep))[..., 0]


probe = path_args(0.7, 0.3, DELTA)
assert abs(ci_energy(probe, 0.0, 0.0) - total(*probe)) < 1e-9
ci = {name: barriers(ci_energy(grid_args(50, d0), U_SI, U_C))
      for name, d0 in (("flat", 0.0), ("buckled", DELTA))}
assert ci["buckled"][1] < ci["buckled"][0]

# ---- numbers for the text
to_kj = constants.e * constants.N_A / 1000
kT = constants.k * TEMPERATURE / constants.e
print(f"beta_s {BS}, beta_c {BC}, delta {DELTA}, tau_max {TMAX} eV")
print(f"kappa {KAPPA} 1/eV; full-bond overlap {KAPPA*TMAX:.2f}")
print(f"Buckled dimer: level splitting {2*Es:.3f} eV")
print(f"Buckled dimer: electrons n_b - n_a = {transfer:.3f}")
print(f"Flat, symmetric: crossing coupling {t_cross:.4f} eV")
print(f"Flat, symmetric: crossing at q1 = q2 = {q_sym:.4f}")
print("Diagram 1, flat symmetric: q | S levels | A levels (eV)")
for q in (0.0, 0.2, q_sym, 0.6, 1.0):
    s, a = mirror_levels(orthogonalized(*matrices(*path_args(q, q, 0.0))))
    s, a = s + 0.0, a + 0.0
    print(f" {q:.3f} | {s[0]:.3f} {s[1]:.3f} | {a[0]:.3f} {a[1]:.3f}")
print("Diagram 2, buckled, down bond first: q1 q2 | levels (eV)")
for q1, q2 in ((0, 0), (0.5, 0), (1, 0), (1, q_close), (1, 0.5), (1, 1)):
    lv = levels(*path_args(float(q1), float(q2), DELTA))
    print(f" {q1:.1f} {q2:.3f} | " + " ".join(f"{v:.3f}" for v in lv))
print("Entrance energies (eV), summed squared coupling 1 eV^2:")
print(f" symmetric: flat {sym_flat:.4f}, buckled {sym_buck:.4f}")
print(f" one carbon: flat {one_flat:.4f}")
print(f" one carbon: down {one_down:.4f}, up {one_up:.4f}")
print(f" bridging: flat {bridge_flat:.4f}")
print(f" bridging: down {bridge_down:.4f}, up {bridge_up:.4f}")
print("Barriers above separated reactants, frozen schedule:")
for name in ("flat", "buckled"):
    b = result[name]
    print(f" {name}: symmetric {b[0]:.2f} eV = {b[0]*to_kj:.0f} kJ/mol")
    print(f" {name}: best route {b[1]:.2f} eV = {b[1]*to_kj:.0f} kJ/mol")
    print(f" {name}: mesh shift 150 to 300 {mesh_shift[name]:.4f} eV")
print(f"One bond formed: down {one_bond_down:.2f}, up {one_bond_up:.2f} eV")
print(f"Model reaction energy, buckled start: {reaction_energy:.2f} eV")
print(f"Flat: crossing at q1 = 1, q2 = {q_close:.4f}")
print(f"Smallest gap, buckled down-first route: {gap_buckled:.3f} eV")
print(f"Thermal energy at {TEMPERATURE:.0f} K: {kT:.4f} eV")
print(f"Neglected: carbon shift {MISALIGN} eV, cross ratio {CROSS_RATIO}")
for name, d0 in (("flat", 0.0), ("buckled", DELTA)):
    up_, dn_ = route_gap(d0, MISALIGN), route_gap(d0, -MISALIGN)
    cr_ = route_gap(d0, 0.0, CROSS_RATIO)
    print(f" {name} gap: C up {up_:.3f}, C down {dn_:.3f}, "
          f"cross {cr_:.3f} eV")
print(f"Neglected: repulsion U_Si {U_SI}, U_C {U_C} eV (full CI)")
for name in ("flat", "buckled"):
    b = ci[name]
    print(f" {name}: symmetric {b[0]:.2f}, best route {b[1]:.2f} eV")
print("ALL CHECKS PASSED")
```

Running it gives:

```
beta_s 0.5, beta_c 3.0, delta 0.5, tau_max 3.0 eV
kappa 0.1 1/eV; full-bond overlap 0.30
Buckled dimer: level splitting 1.414 eV
Buckled dimer: electrons n_b - n_a = 1.414
Flat, symmetric: crossing coupling 1.2247 eV
Flat, symmetric: crossing at q1 = q2 = 0.3564
Diagram 1, flat symmetric: q | S levels | A levels (eV)
 0.000 | -3.000 -0.500 | 0.500 3.000
 0.200 | -2.952 -0.348 | 0.329 3.115
 0.356 | -2.860 0.000 | -0.000 3.322
 0.600 | -2.664 1.019 | -0.730 3.715
 1.000 | -2.308 4.286 | -2.308 4.286
Diagram 2, buckled, down bond first: q1 q2 | levels (eV)
 0.0 0.000 | -3.000 -0.707 0.707 3.000
 0.5 0.000 | -3.152 -0.686 0.569 3.741
 1.0 0.000 | -3.519 -0.644 0.375 5.815
 1.0 0.127 | -3.269 -0.428 0.185 5.563
 1.0 0.500 | -2.727 -1.081 1.324 4.941
 1.0 1.000 | -2.308 -2.308 4.286 4.286
Entrance energies (eV), summed squared coupling 1 eV^2:
 symmetric: flat 0.1650, buckled 0.0856
 one carbon: flat -0.1164
 one carbon: down -0.1231, up -0.0791
 bridging: flat 0.0250
 bridging: down -0.1779, up 0.2394
Barriers above separated reactants, frozen schedule:
 flat: symmetric 1.28 eV = 124 kJ/mol
 flat: best route 0.34 eV = 33 kJ/mol
 flat: mesh shift 150 to 300 0.0121 eV
 buckled: symmetric 1.04 eV = 101 kJ/mol
 buckled: best route 0.28 eV = 27 kJ/mol
 buckled: mesh shift 150 to 300 0.0000 eV
One bond formed: down -0.91, up -0.68 eV
Model reaction energy, buckled start: -1.82 eV
Flat: crossing at q1 = 1, q2 = 0.1270
Smallest gap, buckled down-first route: 0.601 eV
Thermal energy at 300 K: 0.0259 eV
Neglected: carbon shift 0.5 eV, cross ratio 0.1
 flat gap: C up 0.280, C down 0.268, cross 0.120 eV
 buckled gap: C up 0.884, C down 0.331, cross 0.710 eV
Neglected: repulsion U_Si 1.0, U_C 4.0 eV (full CI)
 flat: symmetric 1.03, best route 0.08 eV
 buckled: symmetric 1.19, best route 0.15 eV
ALL CHECKS PASSED
```
